# Young modulus of a porous film from its longitudinal echo: test program

```python
"""Young modulus of a porous film from a longitudinal acoustic echo.

Result under test:
    E = rho * (2 d / t)**2 * (1 + nu) * (1 - 2 nu) / (1 - nu)
d: film thickness, t: round-trip echo time, rho: density,
nu: Poisson ratio, E: Young modulus, M: modulus at zero lateral strain.
All internal quantities are in SI units. Film and substrate values are
round model parameters in the regime of porous organosilicate glass on
a silicon-like substrate.
"""
import numpy as np
from scipy.constants import elementary_charge, angstrom

thickness, density, echo_time, poisson = 500e-9, 1200.0, 333e-12, 0.25
substrate_density, substrate_speed = 2300.0, 8400.0


def young_factor(nu):
    return (1 + nu) * (1 - 2 * nu) / (1 - nu)


def stiffness_matrix(young, nu):
    """Invert Hooke's law written with the definitions of E and nu."""
    compliance = np.zeros((6, 6))
    compliance[:3, :3] = -nu / young
    np.fill_diagonal(compliance[:3, :3], 1 / young)
    compliance[3:, 3:] = np.eye(3) * 2 * (1 + nu) / young
    return np.linalg.inv(compliance)


speed = 2 * thickness / echo_time
plane_modulus = density * speed**2
young = plane_modulus * young_factor(poisson)
shear = young / (2 * (1 + poisson))
bulk = young / (3 * (1 - 2 * poisson))
impedance = density * speed

# Elastic relation, from matrix inversion at several Poisson ratios.
for nu in (-0.2, 0.0, 0.2, 0.25, 0.3, 0.45):
    assert np.isclose(1 / stiffness_matrix(1.0, nu)[2, 2],
                      young_factor(nu), rtol=1e-10)
    assert np.isclose(young_factor(nu), 1 - 2 * nu**2 / (1 - nu))
stiffness = stiffness_matrix(young, poisson)

# Lateral stress at zero lateral strain.
stress = stiffness @ np.array([0, 0, 1e-3, 0, 0, 0])
lateral_ratio = stress[0] / stress[2]
assert np.isclose(lateral_ratio, poisson / (1 - poisson))

# Plane-wave speeds in an oblique direction from the full elastic tensor.
voigt = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
tensor = stiffness[voigt[:, :, None, None], voigt[None, None, :, :]]
direction = np.array([0.3, -0.5, 0.8])
direction /= np.linalg.norm(direction)
christoffel = np.einsum("ijkl,j,l->ik", tensor, direction, direction)
wave_speeds = np.sqrt(np.linalg.eigvalsh(christoffel) / density)
shear_speed = np.sqrt(shear / density)
assert np.allclose(wave_speeds, [shear_speed, shear_speed, speed], rtol=1e-9)


def simulate_echo(cap_areal_mass):
    """Return echo delay and echo/first area ratio of surface velocity."""
    dx, film_cells, substrate_cells = 1e-9, 500, 1500
    assert np.isclose(dx * film_cells, thickness)
    rho = np.r_[np.full(film_cells, density),
                np.full(substrate_cells, substrate_density)]
    modulus = np.r_[np.full(film_cells, stiffness[2, 2]),
                    np.full(substrate_cells,
                            substrate_density * substrate_speed**2)]
    mass = np.zeros(rho.size + 1)
    mass[:-1] += rho * dx / 2
    mass[1:] += rho * dx / 2
    mass[0] += cap_areal_mass
    dt = 0.5 * dx / substrate_speed
    times = np.arange(0, 460e-12, dt)
    push = 1e6 * np.exp(-0.5 * ((times - 30e-12) / 5e-12)**2)
    velocity, tension = np.zeros(mass.size), np.zeros(rho.size)
    surface = np.zeros(times.size)
    for step, force in enumerate(push):
        tension += dt / dx * modulus * np.diff(velocity)
        velocity[1:-1] += dt * np.diff(tension) / mass[1:-1]
        velocity[0] += dt * (tension[0] + force) / mass[0]
        velocity[-1] -= dt * tension[-1] / mass[-1]
        surface[step] = velocity[0]
    early = times < 200e-12
    first_area, echo_area = surface[early].sum(), surface[~early].sum()
    first_time = (times * surface)[early].sum() / first_area
    arrival = (times * surface)[~early].sum() / echo_area
    return arrival - first_time, echo_area / first_area


# The deduced modulus must reproduce the given echo in the time domain.
simulated_time, simulated_ratio = simulate_echo(0.0)
substrate_impedance = substrate_density * substrate_speed
reflection = ((substrate_impedance - impedance)
              / (substrate_impedance + impedance))
assert np.isclose(simulated_time, echo_time, rtol=1e-3)
assert np.isclose(simulated_ratio, -2 * reflection, rtol=5e-3)

# Thin metal cap as a rigid sheet pushed from outside: extra delay between
# the centroids of the first surface pulse and the echo.
cap_thickness, cap_density = 10e-9, 2700.0
cap_mass = cap_thickness * cap_density
cap_delay = cap_mass / impedance
capped_time, _ = simulate_echo(cap_mass)
assert np.isclose(capped_time - simulated_time, cap_delay, rtol=0.02)
cap_change = (echo_time / (echo_time - cap_delay))**2 - 1

# Error propagation: slope by matrix inversion, total by random sampling.
log_slope = (1 / (1 + poisson) - 2 / (1 - 2 * poisson) + 1 / (1 - poisson))
delta = 1e-5
numeric_slope = -(np.log(stiffness_matrix(1, poisson + delta)[2, 2])
                  - np.log(stiffness_matrix(1, poisson - delta)[2, 2])
                  ) / (2 * delta)
assert np.isclose(log_slope, numeric_slope, rtol=1e-6)
err_d, err_t, err_rho, err_nu = 5e-9, 1e-12, 36.0, 0.05
parts = np.array([2 * err_d / thickness, 2 * err_t / echo_time,
                  err_rho / density, abs(log_slope) * err_nu])
total_error = np.sqrt(np.sum(parts**2))
rng = np.random.default_rng(7)
draw = rng.normal(size=(4, 200000))
samples = ((density + err_rho * draw[2])
           * (2 * (thickness + err_d * draw[0])
              / (echo_time + err_t * draw[1]))**2
           * young_factor(poisson + err_nu * draw[3]))
sampled_error = samples.std() / young
# The linear rule omits higher-order terms in nu, worth several percent of
# the error.
assert np.isclose(sampled_error, total_error, rtol=0.10)

# Anisotropy: raise C11 + C12 by 20 percent, keep C33 and C13.
anisotropic = stiffness[:3, :3].copy()
anisotropic[:2, :2] *= 1.2
young_z = 1 / np.linalg.inv(anisotropic)[2, 2]
young_z_formula = (anisotropic[2, 2] - 2 * anisotropic[0, 2]**2
                   / (anisotropic[0, 0] + anisotropic[0, 1]))
assert np.isclose(young_z, young_z_formula)

# Adiabatic minus isothermal modulus along a constant-entropy path.
temperature, expansion, heat_capacity = 300.0, 5e-5, 1000.0
thermal_gap = (bulk**2 * expansion**2 * temperature
               / (density * heat_capacity))


def adiabatic_stress(strain):
    new_temperature = temperature * np.exp(
        -bulk * expansion * strain / (density * heat_capacity))
    return (plane_modulus * strain
            - bulk * expansion * (new_temperature - temperature))


slope = (adiabatic_stress(1e-3) - adiabatic_stress(-1e-3)) / 2e-3
assert np.isclose(slope - plane_modulus, thermal_gap, rtol=1e-4)

# Pore-scale dispersion: group speed in a periodic mass-spring chain.
pore_period, pulse_width = 2e-9, 5e-12
wavelength = 2 * np.pi * speed * pulse_width
cells = 10 * round(wavelength / pore_period)
chain = 2 * np.eye(cells) - np.roll(np.eye(cells), 1, axis=0) \
    - np.roll(np.eye(cells), -1, axis=0)
frequency = np.sqrt(np.abs(np.linalg.eigvalsh(chain)))
# Modes come in degenerate pairs: mode n sits at indices 2n-1 and 2n.
group = (frequency[22] - frequency[18]) / (2 * 2 * np.pi / cells)
phase_step = 2 * np.pi * 10 / cells
dispersion = 1 - group
assert np.isclose(dispersion, phase_step**2 / 8, rtol=0.01)

# Softening at the temperature of use, with an assumed rough coefficient.
softening_coefficient, warming = 2e-4, 75.0
softening = softening_coefficient * warming
spot_radius = 10e-6
release_time = spot_radius / speed
young_ev = young / (elementary_charge / angstrom**3)
assert abs(young / 1e9 - 9.0) < 0.05
assert release_time > 5 * echo_time

print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"film density: {density:.0f} kg/m^3")
print(f"round-trip echo time: {echo_time*1e12:.0f} ps")
print(f"assumed Poisson ratio: {poisson:.2f} (no unit)")
print(f"longitudinal speed: {speed:.0f} m/s")
print(f"longitudinal modulus M: {plane_modulus/1e9:.2f} GPa")
print(f"factor E/M: {young_factor(poisson):.4f} (no unit)")
print(f"lateral/axial stress: {lateral_ratio:.4f} (no unit)")
print(f"Young modulus E: {young/1e9:.2f} GPa")
print(f"Young modulus E: {young_ev:.4f} eV/angstrom^3")
print(f"E if time were one-way: {young/4e9:.2f} GPa")
print(f"E if thin-rod law used: {plane_modulus/1e9:.2f} GPa")
for nu in (0.20, 0.30):
    print(f"E for nu={nu:.2f}: {plane_modulus*young_factor(nu)/1e9:.2f} GPa")
print(f"shear modulus: {shear/1e9:.2f} GPa")
print(f"shear speed: {shear_speed:.0f} m/s")
print(f"predicted shear echo: {2*thickness/shear_speed*1e12:.0f} ps")
print(f"pump spot radius: {spot_radius*1e6:.0f} um")
print(f"edge release time, path in film only: {release_time*1e12:.0f} ps")
print(f"substrate density: {substrate_density:.0f} kg/m^3")
print(f"substrate speed: {substrate_speed:.0f} m/s")
print(f"film impedance: {impedance/1e6:.2f} MPa s/m")
print(f"substrate impedance: {substrate_impedance/1e6:.2f} MPa s/m")
print(f"reflection r: {reflection:.3f} (no unit)")
print(f"echo/first ratio, formula: {-2*reflection:.3f} (no unit)")
print(f"echo/first ratio, simulated: {simulated_ratio:.3f} (no unit)")
print(f"simulated echo time: {simulated_time*1e12:.2f} ps")
print(f"slope dlnE/dnu: {log_slope:.3f} (no unit)")
print(f"thickness error: {err_d*1e9:.0f} nm -> {100*parts[0]:.1f} % of E")
print(f"time error: {err_t*1e12:.0f} ps -> {100*parts[1]:.1f} % of E")
print(f"density error: {err_rho:.0f} kg/m^3 -> {100*parts[2]:.1f} % of E")
print(f"Poisson error: {err_nu:.2f} -> {100*parts[3]:.1f} % of E")
print(f"total error, linear: {100*total_error:.1f} % of E")
print(f"total error, sampled: {100*sampled_error:.1f} % of E")
print(f"total error, linear: {total_error*young/1e9:.1f} GPa")
print(f"cap thickness: {cap_thickness*1e9:.0f} nm")
print(f"cap density: {cap_density:.0f} kg/m^3")
print(f"cap delay, formula: {cap_delay*1e12:.2f} ps")
print(f"cap delay, simulated: {(capped_time-simulated_time)*1e12:.2f} ps")
print(f"E change if cap corrected: {100*cap_change:+.1f} %")
print(f"E_z, C11+C12 raised 20 %: {young_z/1e9:.2f} GPa")
print(f"E_z change by this anisotropy alone: {100*(young_z/young-1):+.1f} %")
print(f"bulk modulus: {bulk/1e9:.2f} GPa")
print(f"test temperature: {temperature:.0f} K")
print(f"volume expansion coefficient: {expansion:.1e} 1/K")
print(f"specific heat: {heat_capacity:.0f} J/(kg K)")
print(f"adiabatic excess of M: {100*thermal_gap/plane_modulus:.2f} %")
print(f"pulse width (std. dev.): {pulse_width*1e12:.0f} ps")
print(f"pulse wavelength scale: {wavelength*1e9:.0f} nm")
print(f"pore period: {pore_period*1e9:.0f} nm")
print(f"group-speed loss by pores: {100*dispersion:.2f} %")
print(f"softening coefficient: {softening_coefficient:.1e} 1/K")
print(f"warming in use: {warming:.0f} K")
print(f"softening in use: {100*softening:.1f} % of E")
print("every check passed")
```

Printed output:

```
film thickness: 500 nm
film density: 1200 kg/m^3
round-trip echo time: 333 ps
assumed Poisson ratio: 0.25 (no unit)
longitudinal speed: 3003 m/s
longitudinal modulus M: 10.82 GPa
factor E/M: 0.8333 (no unit)
lateral/axial stress: 0.3333 (no unit)
Young modulus E: 9.02 GPa
Young modulus E: 0.0563 eV/angstrom^3
E if time were one-way: 2.25 GPa
E if thin-rod law used: 10.82 GPa
E for nu=0.20: 9.74 GPa
E for nu=0.30: 8.04 GPa
shear modulus: 3.61 GPa
shear speed: 1734 m/s
predicted shear echo: 577 ps
pump spot radius: 10 um
edge release time, path in film only: 3330 ps
substrate density: 2300 kg/m^3
substrate speed: 8400 m/s
film impedance: 3.60 MPa s/m
substrate impedance: 19.32 MPa s/m
reflection r: 0.686 (no unit)
echo/first ratio, formula: -1.371 (no unit)
echo/first ratio, simulated: -1.371 (no unit)
simulated echo time: 333.00 ps
slope dlnE/dnu: -1.867 (no unit)
thickness error: 5 nm -> 2.0 % of E
time error: 1 ps -> 0.6 % of E
density error: 36 kg/m^3 -> 3.0 % of E
Poisson error: 0.05 -> 9.3 % of E
total error, linear: 10.0 % of E
total error, sampled: 10.5 % of E
total error, linear: 0.9 GPa
cap thickness: 10 nm
cap density: 2700 kg/m^3
cap delay, formula: 7.49 ps
cap delay, simulated: 7.49 ps
E change if cap corrected: +4.7 %
E_z, C11+C12 raised 20 %: 9.32 GPa
E_z change by this anisotropy alone: +3.3 %
bulk modulus: 6.01 GPa
test temperature: 300 K
volume expansion coefficient: 5.0e-05 1/K
specific heat: 1000 J/(kg K)
adiabatic excess of M: 0.21 %
pulse width (std. dev.): 5 ps
pulse wavelength scale: 94 nm
pore period: 2 nm
group-speed loss by pores: 0.22 %
softening coefficient: 2.0e-04 1/K
warming in use: 75 K
softening in use: 1.5 % of E
every check passed
```
